# Depolarised Normal Dipoles and Enhanced In-Plane Polarisation on a Square Lattice

If the potential step of a single dipole sheet at a gate-oxide interface is estimated by adding up isolated dipoles, it comes out too large, because each dipole also polarises its neighbours against itself. In the example below it gives 0.40 V instead of 0.24 V. For a field along the interface, the correction on a square lattice has the opposite sign: there the neighbours help. Both corrections follow from one lattice sum. The same sum gives a polarisability at which the uniform in-plane response diverges, but the lattice loses its stability before that point is reached.

## The model and the neighbour field

Identical point dipoles sit at $\mathbf r=a(m,n,0)$, with $m,n$ integers, on an infinite square lattice of spacing $a$. Each responds linearly and isotropically to the static field at its site. Gaussian equations are used, so that $\mathbf p=\alpha\mathbf E$ and $\alpha$ is a volume; in SI form $\mathbf p=4\pi\varepsilon_0\alpha\mathbf E$ with the same volume. In Rydberg atomic units, where $e^2=2$ and lengths are in $a_0$, the equations stand as written.

A dipole $\mathbf p$ at the origin has the potential $\mathbf p\cdot\mathbf r/r^3$. Minus its gradient is the field

$$\mathbf E(\mathbf r)=\frac{3\mathbf r(\mathbf r\cdot\mathbf p)}{r^5}-\frac{\mathbf p}{r^3}.\tag{1}$$

Let all dipoles be equal. The field at one site is the sum of (1) over all other sites. Define

$$S=\sum_{(m,n)\neq(0,0)}\frac{1}{(m^2+n^2)^{3/2}}.\tag{2}$$

This sum converges absolutely. A ring of radius $r$ and width $dr$ holds about $2\pi r\,dr/a^2$ sites, so the sites beyond $R$ contribute

$$\int_R^\infty\frac{2\pi r\,dr}{a^2r^3}=\frac{2\pi}{a^2R}\tag{3}$$

to $S/a^3$. This vanishes as $R\to\infty$, so the result does not depend on the shape of a very large sheet.

**Normal dipoles.** Here $\mathbf r\cdot\mathbf p=0$ for every neighbour, and the first term of (1) is absent:

$$E_z^{\rm nb}=-\frac{S}{a^3}\,p_z.\tag{4}$$

**In-plane dipoles.** For $\mathbf p$ along $x$, the $x$ component is

$$E_x^{\rm nb}=\frac{p_x}{a^3}\sum{}'\left[\frac{3m^2}{(m^2+n^2)^{5/2}}-\frac{1}{(m^2+n^2)^{3/2}}\right],\tag{5}$$

where the prime leaves out the origin. Exchanging $m$ and $n$ maps the square lattice onto itself, so

$$\sum{}'\frac{m^2}{(m^2+n^2)^{5/2}}=\frac12\sum{}'\frac{m^2+n^2}{(m^2+n^2)^{5/2}}=\frac S2.\tag{6}$$

The $y$ component contains $\sum' 3mn/(m^2+n^2)^{5/2}$, which vanishes because $m\to-m$ reverses its sign. Putting (6) into (5) gives

$$E_x^{\rm nb}=\left(\frac32-1\right)\frac{S}{a^3}p_x=+\frac{S}{2a^3}\,p_x.\tag{7}$$

The neighbours therefore enhance uniform in-plane polarisation with half the strength by which they depolarise normal dipoles. The nearest shell already shows this. Two neighbours in line with $\mathbf p$ give $+2$ each and two beside it give $-1$ each, in units of $p/a^3$, a total of $+2$. For normal dipoles all four give $-1$, a total of $-4$.

The factor one half holds only if the sums over $x^2/r^5$ and $y^2/r^5$ are equal, which the symmetry used in (6) ensures. On a rectangular lattice with sides in the ratio 1 : 1.5, the in-plane coupling divided by the magnitude of the normal one is 0.900 along the short side and 0.100 along the long side. The two still add up to one, since $3(x^2+y^2)/r^5-2/r^3=1/r^3$ for every neighbour.

## The value of the sum

Grouping the sites into rows gives $S$ accurately, and the same row sums will decide the question of stability. Set $a=1$ and take dipoles along $x$. The row through the origin contributes

$$\sum_{m\neq0}\frac{2}{|m|^3}=4\zeta(3)=4.808228.\tag{8}$$

For a row at distance $\rho>0$, the summand in (5) is $g(m)$ with $g(x)=\partial_x^2(x^2+\rho^2)^{-1/2}$. The integral

$$\int_{-\infty}^{\infty}\frac{\cos kx}{\sqrt{x^2+\rho^2}}\,dx=2K_0(|k|\rho)\tag{9}$$

defines the modified Bessel function $K_0$, and two derivatives multiply the Fourier transform by $-k^2$. Poisson's formula replaces the sum of $g$ over integers by the sum of its transform over $k=2\pi l$. The term $l=0$ vanishes, because $k^2K_0(k\rho)\to0$ as $k\to0$, and the terms $\pm l$ are equal:

$$\sum_m g(m)=-R_\rho,\qquad R_\rho=\sum_{l=1}^{\infty}4(2\pi l)^2K_0(2\pi l\rho)>0.\tag{10}$$

Since $K_0$ is positive, a lengthwise polarised row opposes a parallel row beside it. Since $K_0$ decays exponentially, distant rows hardly matter: $R_1=0.145515$ and $R_2=0.000193$. With rows on both sides, (7), (8) and (10) give

$$\frac S2=4\zeta(3)-2\sum_{n=1}^{\infty}R_n=4.516811,\qquad S=9.033622.\tag{11}$$

There is also a closed form. By Jacobi's two-square theorem, an integer $N\geq1$ equals $m^2+n^2$ in $4\sum_{d|N}\chi(d)$ ways, where $\chi(d)=0$ for even $d$, $+1$ for $d=1,5,9,\dots$ and $-1$ for $d=3,7,11,\dots$. Writing $N=dk$,

$$S=4\sum_{d,k\geq1}\frac{\chi(d)}{(dk)^{3/2}}=4\,\zeta(\tfrac32)\,\beta(\tfrac32),\qquad \beta(s)=\sum_{d\geq1}\frac{\chi(d)}{d^s}.\tag{12}$$

A direct sum over a disc of radius 600 spacings, completed by the tail (3), gives 9.033621.

## Uniform response and its divergence

Let $\mathbf E$ be the field that would exist without the sheet. Each dipole responds to this field plus that of its neighbours. For the normal direction (4) gives $p_z=\alpha(E_z-Sp_z/a^3)$; for the in-plane direction (7) gives $p_x=\alpha(E_x+Sp_x/2a^3)$. Collecting the terms in $p$ on the left and dividing,

$$\alpha_\perp=\frac{p_z}{E_z}=\frac{\alpha}{1+\alpha S/a^3},\qquad
\alpha_\parallel=\frac{p_x}{E_x}=\frac{\alpha}{1-\alpha S/(2a^3)}.\tag{13}$$

For a dilute sheet, $\alpha S/a^3\ll1$, the relative corrections are $-\alpha S/a^3$ for the normal direction and $+\alpha S/2a^3$ for each in-plane direction. Their sum over the three directions is zero, so to this order the neighbours redistribute the response without changing its directional average.

The in-plane denominator vanishes at

$$\alpha_u=\frac{2a^3}{S}=0.2214\,a^3.\tag{14}$$

There the neighbour field $Sp/2a^3$ equals the field $p/\alpha$ needed to sustain the dipole, and uniform polarisation could persist without an applied field. The normal response has no such divergence, because its denominator exceeds one.

## Alternating rows become unstable first

Equation (14) concerns equal dipoles. Whether the sheet can reach it depends on all other patterns. With $\mathsf T_{st}\mathbf p_t$ the field (1) of dipole $t$ at site $s$, the energy is

$$U=\sum_s\left(\frac{p_s^2}{2\alpha}-\mathbf p_s\cdot\mathbf E\right)-\frac12\sum_{s\neq t}\mathbf p_s\cdot\mathsf T_{st}\mathbf p_t.\tag{15}$$

Setting $\partial U/\partial\mathbf p_s=0$ returns $\mathbf p_s=\alpha(\mathbf E+\sum_t\mathsf T_{st}\mathbf p_t)$, the condition used above. This stationary point is a minimum only if every pattern of deviations raises the quadratic part of $U$.

Consider rows polarised along their length, with amplitude $p\cos(qn)$ in row $n$. Rows $+n$ and $-n$ together multiply the central amplitude by $2\cos(qn)$, so the coupling in units of $1/a^3$ is

$$J(q)=4\zeta(3)-2\sum_{n=1}^{\infty}R_n\cos(qn).\tag{16}$$

The quadratic energy of the pattern is proportional to $p^2[1/\alpha-J(q)/a^3]$, with a positive factor. The pattern is stable for $\alpha<a^3/J(q)$. Subtracting the uniform value $J(0)=S/2$,

$$J(q)-\frac S2=2\sum_{n=1}^{\infty}R_n\,[1-\cos(qn)]>0\qquad(0<q\leq\pi),\tag{17}$$

because all $R_n$ are positive. Every such modulation is thus unstable before the uniform mode. At $q=\pi$ the bracket equals 2 for odd $n$ and 0 for even $n$, so

$$J_s=J(\pi)=\frac S2+4(R_1+R_3+\dots)=5.0989,\qquad
\alpha_s=\frac{a^3}{J_s}=0.1961\,a^3.\tag{18}$$

In this pattern neighbouring rows point in opposite directions, and the opposition between parallel rows turns into support.

Equations (17) and (18) prove that $\alpha_s<\alpha_u$. That no other pattern has a still larger coupling was examined numerically. A scan of wave vectors on a $25\times25$ grid over a quarter of the Brillouin zone, which symmetry extends to the whole, included both in-plane and normal polarisation. Its maximum is 5.0985, at the alternating-row pattern, where the smooth cutoff of the scan causes an error of 0.0004. The error is larger near zero wave vector: for uniform in-plane polarisation the cutoff $e^{-r^2/(100a)^2}$ removes about $\pi^{3/2}/100=0.06$ from the coupling, still far less than the gap of 0.58 to the maximum. The largest normal coupling found is 2.646, for a checkerboard.

The uniform formula (13) therefore describes a stable sheet for $\alpha<\alpha_s$. Between $\alpha_s$ and $\alpha_u$ it still returns a positive number, but one that belongs to an unstable state. At $\alpha_s$ itself the uniform enhancement is $1/(1-4.5168/5.0989)\approx8.8$, so the stable sheet never reaches the divergence. What replaces the unstable state lies outside the model, since a linear dipole has no term that limits its growth.

## The potential step of a normal dipole layer

Now let each site carry a frozen normal dipole $p_0$ in addition to its polarisability, with no applied field. This is the flat-band condition. Then $p=p_0-\alpha Sp/a^3$, and

$$p=\frac{p_0}{1+\alpha S/a^3}.\tag{19}$$

The potential averaged over a plane at height $z>0$ is that of a continuous layer of dipole density $p/a^2$:

$$\frac{p}{a^2}\int_0^\infty\frac{z\,2\pi\rho\,d\rho}{(\rho^2+z^2)^{3/2}}=\frac{2\pi p}{a^2}.\tag{20}$$

Below the layer the sign is reversed, so the step is $4\pi p/a^2$, or $p/(\varepsilon_0a^2)$ in SI form. With (19),

$$\Delta\phi=\frac{4\pi p_0}{a^2(1+\alpha S/a^3)}=\frac{4\pi p_0}{a^2+\alpha S/a}.\tag{21}$$

For large $a$ this is the sum of isolated dipoles. At fixed $p_0$ and $\alpha$, packing the dipoles more densely increases their number but weakens each one. The derivative of the last denominator, $2a-\alpha S/a^2$, vanishes at $a^3=\alpha S/2$, which would give the largest step. This is the spacing at which (14) is met, and it lies beyond the instability (18). Within the stable range of this model, the step therefore keeps growing as the dipoles are packed more densely.

## An oxide-ion sheet in a gate stack

Take $a=0.30$ nm and $\alpha=0.0020$ nm³, rough values for oxide ions, with a chosen frozen dipole $p_0=0.0020\,e$ nm. Then

$$\frac{\alpha}{a^3}=\frac{0.0020}{0.0270}=0.0741,\qquad \frac{\alpha S}{a^3}=0.669,\qquad\frac{\alpha S}{2a^3}=0.335.$$

The normal factor is $1/1.669=0.599$ and the in-plane factor is $1/(1-0.335)=1.50$. As a test without assumed uniformity, the dipoles of $17\times17$ and $33\times33$ clusters were solved individually. The central responses, extrapolated to infinite size, give 0.5993 and 1.5041, against 0.5991 and 1.5028 from (13).

The bare step $p_0/(\varepsilon_0a^2)$ is 0.402 V. Depolarisation reduces it to $0.599\times0.402=0.241$ V. An in-plane field of 1.0 MV/cm becomes a local field of 1.50 MV/cm at each ion and induces a dipole of $2.09\times10^{-4}\,e$ nm.

At this spacing the critical polarisabilities are

$$\alpha_u=0.00598\ \text{nm}^3=40.3\,a_0^3,\qquad \alpha_s=0.00530\ \text{nm}^3=35.7\,a_0^3.$$

The chosen $\alpha$ is 38% of $\alpha_s$, so the model sheet is stable. With $\alpha$ held fixed, the spacing would have to shrink to 0.217 nm for alternating rows to become unstable, and to 0.208 nm for the uniform divergence.

## How far the isolated sheet represents a real stack

A real oxide is neither a single sheet nor a perfect square lattice. A rectangular distortion can change the in-plane result strongly: in the 1 : 1.5 lattice above, the coupling along the long side is only a tenth of the normal one. Among the corrections computed below for the square lattice, the largest in-plane one comes from neighbouring polarisable sheets. If identical sheets are stacked a distance $a/\sqrt2$ apart, each over the hollows of the next, and all are polarised equally, the in-plane coupling rises by 31% to 5.92. The enhancement becomes 1.78 instead of 1.50, and the uniform divergence moves down to 0.00456 nm³; other patterns in the stack were not examined. With frozen dipoles in one sheet only, the response of the other sheets lowers the total step from 0.241 to 0.214 V if that sheet lies in the middle of the stack, and to 0.228 V if it is the outermost one.

The finite size of the ions acts the other way in the plane. Replacing point dipoles by Gaussian ones with an rms width of 0.07 nm along each axis changes the normal coupling from 9.03 to 8.93, but the in-plane coupling from 4.52 to 4.01. The ratio falls from 0.500 to 0.449, because overlapping charge clouds no longer obey the charge-free field (1). The alternating-row coupling, 4.49, remains above the uniform one.

Two boundary effects amount to a few per cent, less than the in-plane corrections above but more than the 1.2% finite-size change of the normal coupling. A conducting plane half a spacing away weakens the normal coupling by 3.6%. At the centre of a disc of radius 10 nm, 2.1% of $S$ is missing, by (3).

Leaving the flat-band condition can matter more, depending on the doping of the semiconductor. At zero gate bias, and with equal work functions of gate and semiconductor, the step must be balanced by voltages across the oxide and the semiconductor. For an equivalent oxide thickness of 2.0 nm and a relative SiO₂ permittivity of 3.9, a first estimate that places the whole step across the oxide gives a field at the sheet of $3.9\times0.241\ \text{V}/2.0\ \text{nm}=4.7$ MV/cm. This is $D/\varepsilon_0$, the field acting on a sheet treated as lying in vacuum; the field inside the SiO₂ itself is 1.2 MV/cm. It points along $p$ and is comparable with the depolarising field of 5.8 MV/cm. For a fixed step of 0.241 V this is an upper limit, approached when the semiconductor is very heavily doped. In moderately doped silicon much of the step falls in the semiconductor instead. With $10^{17}$ acceptors per cm³ at 300 K, the field at the sheet is about 0.9 MV/cm if the silicon is depleted and 2.6 MV/cm if it is in accumulation. These values use classical carrier statistics; a carrier-free layer of 1 nm at the silicon surface, roughly the effect of quantum confinement, would lower the second to 2.3 MV/cm. To first order these fields enlarge the dipole by 6% and 18%, against 33% when the whole step lies across the oxide. A larger dipole also raises the step, but this induced part is the sheet's own contribution to the capacitance: it lowers the equivalent oxide thickness by $3.9\times4\pi\alpha_\perp/a^2=0.65$ nm. If 2.0 nm is the thickness obtained from the capacitance of the whole stack, it already contains this term, and the figures above need no further correction. If 2.0 nm describes the stack without the sheet's polarisability, the thickness seen in the capacitance is 1.35 nm and the enlargements become 6%, 24% and 48%. Before (21) is used at zero bias, this field should therefore be estimated for the actual doping. Disorder and the displacement of whole ions are also left out, and their effect has not been estimated here. The remaining figures are in the numerical output.

## Calculated quantities

```
S, closed form: 9.033622; direct sum: 9.033621
in-plane coupling S/2: 4.516811; direct sum: 4.516811
rectangle 1 x 1.5: in-plane/normal, short axis: 0.900
rectangle 1 x 1.5: in-plane/normal, long axis: 0.100
in-row coupling 4 zeta(3): 4.808228
row terms R_1, R_2: 0.145515, 0.000193
stripe coupling J_s: 5.098873; zone scan maximum: 5.0985
largest scanned normal coupling: 2.646
checkerboard normal coupling: 2.646
largest in-plane coupling, 24 x 24 cluster: 5.0685
uniform critical alpha/a^3: 0.22140
stripe critical alpha/a^3: 0.19612
input spacing a: 0.30 nm
input polarisability: 0.0020 nm^3
input frozen dipole p0: 0.0020 e nm
input in-plane field: 1.0 MV/cm
alpha/a^3: 0.07407
alpha S/a^3: 0.6692; alpha S/(2a^3): 0.3346
normal factor: 0.5991; from clusters: 0.5993
in-plane factor: 1.5028; from clusters: 1.5041
depolarised dipole p: 0.001198 e nm
potential step, bare: 0.4021 V; depolarised: 0.2409 V
depolarising field at an ion: 5.77 MV/cm
induced in-plane dipole: 2.087e-04 e nm
local in-plane field at an ion: 1.503 MV/cm
uniform critical: 0.005978 nm^3 = 40.34 a0^3
stripe critical: 0.005295 nm^3 = 35.73 a0^3
alpha / stripe critical alpha: 0.3777
uniform critical spacing: 0.2083 nm
stripe critical spacing: 0.2169 nm
close-packed stack, in-plane coupling: 5.9238
  change against one sheet: 31.2 %
  in-plane factor: 1.7819
  uniform critical alpha: 0.004558 nm^3
  total potential step: 0.2142 V
image plane at a/2, normal coupling: -3.6 %
input Gaussian ion width: 0.07 nm
  smeared normal coupling: 8.9253 (depolarising)
  smeared in-plane coupling: 4.0080
  smeared in-plane/normal ratio: 0.4491
  smeared stripe coupling: 4.4919
  smeared factors: normal 0.6020, in-plane 1.4223
input equivalent oxide thickness: 2.0 nm
input SiO2 permittivity (relative): 3.9
zero-bias field at sheet, first estimate: 4.70 MV/cm
input lateral half-width: 10.0 nm
missing share of S at the centre of that disc: 2.1 %
```
